**Question: Why does one viscosity value give one point on the intermolecular potential?**

In the Gough–Maitland–Smith inversion, the viscosity of a dilute gas at temperature $T$ is converted into a distance $\bar r$, and the pair potential at that distance is set to $V(\bar r)=G\,kT$. I do not see how this can work, since the viscosity averages over all impact parameters and collision energies. Why is $G$ a constant for $V=C/r^n$, what replaces it for other potentials, and what is being iterated? I would like to see each step, with numbers for a model of methane between 200 and 1000 K.

---

**Answer**

An inverse power law has no length of its own. The length that can be built from $C$ and $kT$ is $(C/kT)^{1/n}$, so the effective collision diameter is a fixed multiple of it, and the potential at that diameter is a fixed multiple of $kT$. For other potentials the multiple depends on temperature and on the shape of the potential, and the iteration recomputes it from successive trial potentials. The derivation follows.

### 1. Premises and conventions

1. The gas is dilute and consists of one species of mass $m$. It obeys the Boltzmann equation with binary collisions.
2. Collisions are classical and elastic. The molecules are treated as structureless particles with a central, temperature-independent pair potential $V(r)$.
3. The potential is repulsive at short range and vanishes at large $r$ fast enough for the integrals below to converge.
4. The viscosity $\eta$ is that of the first Chapman–Enskog approximation.

Write $k$ for Boltzmann's constant, $\mu=m/2$ for the reduced mass, $g$ for the initial relative speed, $E=\mu g^2/2$ for the collision energy and $b$ for the impact parameter.

In polar coordinates $(r,\theta)$ for the relative motion, conservation of angular momentum and of energy give

$$\dot\theta=\frac{gb}{r^2},\qquad \dot r^2=g^2\left(1-\frac{b^2}{r^2}-\frac{V(r)}{E}\right).$$

Divide $\dot\theta$ by $|\dot r|$ and integrate over the incoming and outgoing halves of the trajectory, which sweep equal angles. An undeflected particle sweeps a total angle $\pi$, so the deflection is

$$\chi(b,E)=\pi-2b\int_{r_0}^\infty\frac{dr}{r^2\sqrt{1-b^2/r^2-V(r)/E}},\tag{1}$$

where the distance of closest approach $r_0$ is the largest zero of the radicand.

The viscosity cross section is defined by

$$Q(E)=2\pi\int_0^\infty \sin^2\chi\;b\,db.\tag{2}$$

Under the premises above, the Chapman–Enskog result is

$$\eta=\frac{5kT}{8\,\Omega^{(2,2)}},\qquad \Omega^{(2,2)}=\sqrt{\frac{kT}{2\pi\mu}}\int_0^\infty e^{-\gamma^2}\gamma^7\,Q(\gamma^2kT)\,d\gamma,\tag{3}$$

with $\gamma^2=E/kT$.

### 2. Turning a viscosity into a length

Substitute $x=\gamma^2$, so that $\gamma^7d\gamma=\tfrac12x^3dx$, and define a length $\bar r(T)$ by

$$\pi\bar r^2=\frac14\int_0^\infty x^3e^{-x}\,Q(xkT)\,dx.\tag{4}$$

With $\mu=m/2$, the collision integral becomes $\Omega^{(2,2)}=2\pi\bar r^2\sqrt{kT/\pi m}$. Inserting this in (3) gives

$$\eta=\frac5{16}\,\frac{\sqrt{\pi mkT}}{\pi\bar r^2},\qquad\text{or}\qquad \bar r=\left(\frac{5\sqrt{\pi mkT}}{16\pi\eta}\right)^{1/2}.\tag{5}$$

The factor $1/4$ in (4) makes $\bar r$ an equivalent hard-sphere diameter. Spheres of diameter $d$ have $b=d\cos(\chi/2)$ for $b<d$, hence $\cos\chi=2b^2/d^2-1$, and (2) gives $Q=2\pi d^2/3$. Since $\int_0^\infty x^3e^{-x}dx=6$, equation (4) returns $\bar r=d$.

There are now two routes to $\bar r$. Equation (4) computes it from a potential. Equation (5) obtains it from $\eta$, $T$ and $m$, with no knowledge of the potential. The inversion rests on comparing the two.

### 3. Scaling for an inverse power law

Take $V=C/r^n$ with $C>0$ and $n>1$. Let

$$a(E)=(C/E)^{1/n},$$

which is the closest approach in a head-on collision, and put $\rho=r/a$ and $\beta=b/a$. Then $V/E=\rho^{-n}$, and (1) becomes

$$\chi=\pi-2\beta\int_{\rho_0}^\infty\frac{d\rho}{\rho^2\sqrt{1-\beta^2/\rho^2-\rho^{-n}}}.\tag{6}$$

Both $C$ and $E$ have disappeared from the integrand and from its zero $\rho_0$. The deflection is therefore a function of $\beta$ and $n$ alone. Using $2b\,db=a^2\,d(\beta^2)$ in (2),

$$Q(E)=\pi S_n\left(\frac CE\right)^{2/n},\qquad S_n=\int_0^\infty\sin^2\chi\;d(\beta^2).\tag{7}$$

It remains to show that the pure number $S_n$ is finite and to put it in a computable form. Label the trajectories by $y=b/r_0$ and write $v=1-y^2$. The turning-point condition reads $V(r_0)/E=v$, so

$$\rho_0=v^{-1/n},\qquad \beta^2=y^2v^{-2/n}.$$

As $y$ rises from 0 to 1, $\beta$ rises monotonically from 0 to infinity.

Now change the integration variable in (6) to $u=\rho_0/\rho$. The radicand becomes

$$1-y^2u^2-vu^n=(1-u^2)R^2,$$

where

$$R^2=y^2+v\,h_n,\qquad h_n=\frac{1-u^n}{1-u^2}.$$

The further substitution $u=\sin\varphi$ cancels the factor $\sqrt{1-u^2}$ and removes the singularity at the turning point:

$$\chi=2\int_0^{\pi/2}\left(1-\frac yR\right)d\varphi=2v\int_0^{\pi/2}\frac{h_n\,d\varphi}{R\,(R+y)}.\tag{8}$$

The second form uses $R^2-y^2=vh_n$. Differentiating $\beta^2$ with respect to $y$ turns (7) into

$$S_n=\int_0^1\sin^2\chi\;\,2y\left(v+\frac{2y^2}{n}\right)v^{-1-2/n}\,dy.\tag{9}$$

The function $h_n$ is the slope of a chord of $z^{n/2}$ between $z=u^2$ and $z=1$, so it lies between 1 and $n/2$. By (8), $\chi$ then vanishes in proportion to $v$ as $y\to1$. The integrand of (9) behaves there as $v^{1-2/n}$, which is integrable for $n>1$. This is the reason for the condition on $n$.

### 4. The temperature law and the constant $G$

Put $E=xkT$ in (7) and insert the result in (4):

$$\bar r^2=\frac{S_n}{4}\left(\frac C{kT}\right)^{2/n}\int_0^\infty x^{3-2/n}e^{-x}\,dx.$$

The integral is a gamma function, so

$$\bar r^2=K_n\left(\frac C{kT}\right)^{2/n},\qquad K_n=\frac{S_n}{4}\,\Gamma\!\left(4-\frac2n\right).\tag{10}$$

The collision area thus scales as $(C/kT)^{2/n}$. Substitution in (5) gives

$$\eta=\frac{5}{16K_n}\sqrt{\frac{mkT}{\pi}}\left(\frac{kT}{C}\right)^{2/n}\;\propto\;T^{1/2+2/n}.\tag{11}$$

The factor $T^{1/2}$ comes from the thermal speed. The factor $T^{2/n}$ comes from the shrinking of the collision area as faster molecules penetrate further into the repulsion.

Now evaluate the potential at $\bar r$. Raising (10) to the power $n/2$ gives $\bar r^{\,n}=K_n^{n/2}\,C/kT$, and $C$ cancels from $C/\bar r^{\,n}$:

$$\boxed{V(\bar r)=G_n\,kT,\qquad G_n=K_n^{-n/2}.}\tag{12}$$

The number $G_n$ depends on $n$ and is independent of $C$, $m$ and $T$. Quadrature of (8) and (9) gives these values:

| $n$ | exponent of $T$ in $\eta$ | $S_n$ | $K_n$ | $G_n$ |
|---|---|---|---|---|
| 4 | 1 | 1.234 | 1.025 | 0.952 |
| 6 | 5/6 | 1.029 | 1.032 | 0.909 |
| 8 | 3/4 | 0.9345 | 1.033 | 0.877 |
| 12 | 2/3 | 0.8434 | 1.030 | 0.836 |

This resolves the puzzle about averaging. All impact parameters and energies contribute to $\eta$, but a change of temperature rescales the whole ensemble of trajectories by one common factor. The averaging is contained in the number $G_n$.

For a power law the inversion is now complete. The slope $d\ln\eta/d\ln T=1/2+2/n$ fixes $n$ and hence $G_n$. Each viscosity then supplies a distance through (5) and the energy at that distance through (12).

### 5. A potential of general shape

Write the potential as

$$V(r)=\varepsilon\,U(r/\sigma),$$

where $U$ is a dimensionless shape, $\sigma$ a length and $\varepsilon$ an energy, such as the depth of a well. Measure $r$ and $b$ in units of $\sigma$ in (1). The deflection then depends on $b/\sigma$ and $E/\varepsilon$, so (2) takes the form $Q=\sigma^2Q^*(E/\varepsilon)$.

With the reduced temperature $T^*=kT/\varepsilon$, equation (4) becomes

$$\bar r^2=\sigma^2\,\Omega^{(2,2)*}(T^*),\qquad \Omega^{(2,2)*}=\frac1{4\pi}\int_0^\infty x^3e^{-x}Q^*(xT^*)\,dx.\tag{13}$$

The reduced collision integral $\Omega^{(2,2)*}$ is the ratio of $\Omega^{(2,2)}$ to its value for hard spheres of diameter $\sigma$. Evaluating the potential at $\bar r$ and dividing by $kT$ gives

$$\boxed{V(\bar r)=G(T^*)\,kT,\qquad G(T^*)=\frac{U\!\left(\sqrt{\Omega^{(2,2)*}(T^*)}\right)}{T^*}.}\tag{14}$$

The length $\sigma$ has dropped out of $G$, and $\varepsilon$ enters through $T^*$. The function $G$ has the sign of $V(\bar r)$, so it is negative at any temperature for which $\bar r$ lies where the potential is negative.

For the shape $U(z)=z^{-n}$, equation (10) says that $\Omega^{(2,2)*}=K_n(T^*)^{-2/n}$. The reduced temperature then cancels in (14), and (12) is recovered.

### 6. The iteration

Equation (14) cannot be applied directly, because computing $G(T^*)$ requires the unknown shape. The Gough–Maitland–Smith inversion takes $G$ from a trial potential and then updates the trial.

Two more premises are needed. The function $\bar r(T)$ obtained from the data must be strictly monotonic, so that each sampled distance receives one energy. A rule must also be chosen for continuing the potential outside the sampled distances, because (1) needs it there too.

1. Convert the viscosities to $\bar r(T)$ with (5). These distances stay fixed throughout.
2. From the trial potential $V^{(j)}$, compute $\bar r^{(j)}(T)$ with (1), (2) and (4).
3. Form $G^{(j)}=V^{(j)}(\bar r^{(j)})/kT$. This is (14) for the trial, at the value of $T^*$ set by the trial's energy scale.
4. Assign the energy $G^{(j)}kT$ to the distance $\bar r(T)$, continue the resulting curve by the chosen rule, and return to step 2.

One pass is therefore

$$V^{(j+1)}\big(\bar r(T)\big)=G^{(j)}kT=V^{(j)}\big(\bar r^{(j)}(T)\big).\tag{15}$$

Each point of the trial curve keeps its energy and moves from the distance that the trial predicts to the distance that the data require. Three consequences follow.

**A trial that reproduces the viscosities is a fixed point, provided the continuation rule reproduces it outside the sampled range.** For such a trial $\bar r^{(j)}=\bar r$, and (15) leaves the potential unchanged over the sampled range. Conversely, suppose that a pass changes nothing and that the trial is strictly monotonic on an interval containing both $\bar r^{(j)}$ and $\bar r$. Then (15) forces the two distances to coincide, and the trial reproduces the viscosity at that temperature.

**A wrong length scale is corrected in one pass.** A trial with the right $U$ and $\varepsilon$ has the right $G(T^*)$ whatever its $\sigma$, by (14).

**A power law is recovered in two passes from any other power law.** Let the data come from $C/r^n$, and let the first trial have exponent $n_0>1$. Then $G^{(0)}=G_{n_0}$, and (12) gives

$$V^{(1)}(\bar r)=G_{n_0}kT=\frac{G_{n_0}}{G_n}\,\frac{C}{\bar r^{\,n}}.\tag{16}$$

The exponent is already correct. If this curve is continued as the same power law, then $G^{(1)}=G_n$, and the second pass returns $C/r^n$.

### 7. What a pass does to an error of shape

The scaling argument also handles a trial that is not a power law. Let the true potential be $C/r^n$ with $n\ge2$, and take

$$V^{(j)}=\frac C{r^n}\,[1+\xi f(r)],\qquad f(r)=\left(\frac{\ell}{r}\right)^s,\tag{17}$$

where $\ell$ is a fixed length and $s>1-n$, so that the added term also falls off faster than $1/r$. Work to first order in the amplitude $\xi$, expanding under the integral signs.

In the units of section 3, $V^{(j)}/E=\rho^{-n}(1+\zeta\rho^{-s})$ with $\zeta=\xi f(a)$. At fixed $y$, the turning-point condition $V^{(j)}(r_0)/E=v$ gives

$$\rho_0=v^{-1/n}\left(1+\frac{\zeta}{n}\,v^{s/n}\right).$$

Along the trajectory, the potential is then

$$\frac{V^{(j)}}{E}=v\left[u^n+\zeta v^{s/n}\left(u^{n+s}-u^n\right)\right],$$

so $h_n$ is replaced in $R^2$ by $h_n+\zeta v^{s/n}(h_{n+s}-h_n)$. The resulting changes in $\beta^2=y^2\rho_0^2$ and in the deflection (8) are

$$\delta(\beta^2)=\frac{2\zeta}{n}\,y^2v^{(s-2)/n},\qquad \delta\chi=\zeta\,y\,v^{1+s/n}\int_0^{\pi/2}\frac{h_{n+s}-h_n}{R^3}\,d\varphi.$$

Both are proportional to $\zeta$. The change in the integral (7) therefore defines a pure number $\kappa(n,s)$:

$$\delta S=\int_0^1\left[\sin2\chi\;\delta\chi\,\frac{d\beta^2}{dy}+\sin^2\chi\,\frac{d\,\delta(\beta^2)}{dy}\right]dy\equiv\kappa\,\zeta\,S_n.\tag{18}$$

The trial's cross section is $\pi S_na^2[1+\kappa\xi f(a)]$. At $E=xkT$, equation (10) gives $a=\bar r\,K_n^{-1/2}x^{-1/n}$, and so $f(a)=f(\bar r)K_n^{s/2}x^{s/n}$. The thermal average (4) is again a gamma function. Taking its square root yields

$$\frac{\bar r^{(j)}}{\bar r}=1+\frac{\lambda}{n}\,\xi f(\bar r),\qquad \lambda=\frac{n\kappa}{2}\,K_n^{s/2}\,\frac{\Gamma\big(4+(s-2)/n\big)}{\Gamma(4-2/n)}.\tag{19}$$

Insert this distance in (15). The bracket in (17) contributes a relative change $+\xi f$, and the shifted argument of $C/r^n$ contributes $-\lambda\xi f$. Hence

$$V^{(j+1)}(\bar r)=\frac C{\bar r^{\,n}}\,\big[1+(1-\lambda)\,\xi f(\bar r)\big].\tag{20}$$

The error keeps its form and is multiplied by $1-\lambda$. If the new potential is continued in the same form, the linearised iteration converges geometrically when $|1-\lambda|<1$.

For $s=0$ the error is a change of $C$. Then $\delta\chi=0$, $\kappa=2/n$ and $\lambda=1$, so one pass removes it, in agreement with section 6.

For $n=12$, quadrature of (18) gives $1-\lambda$ = 0.15 for a spurious $r^{-6}$ term ($s=-6$) and $1-\lambda$ = −0.0028 for a spurious $r^{-18}$ term ($s=6$). Both multipliers are smaller than 1 in magnitude, so both errors decay under the linearised iteration.

### 8. Illustration: a model of CH₄ from 200 to 1000 K

Represent methane by structureless particles of mass 16.04 amu with the potential

$$V(r)=k\Theta\left(\frac{r_{\rm ref}}{r}\right)^n.$$

The assumed parameters are $n$ = 12, $\Theta$ = 500 K and $r_{\rm ref}$ = 0.38 nm, so that $C=k\Theta\,r_{\rm ref}^{\,n}$. All the results below belong to this model.

Equation (11) generates the viscosities, which then serve as the data. The inversion starts from a deliberately wrong trial with $n_0=4$, whose strength need not be specified because it cancels from $G^{(0)}$. Equation (5) supplies the third column of the table, and successive passes of (15) supply the fourth and fifth. The last column is the model potential evaluated at $\bar r$.

| $T$ (K) | $\eta$ (µPa s) | $\bar r$ (nm) | $V^{(1)}/k$ (K) | $V^{(2)}/k$ (K) | $V(\bar r)/k$ (K) |
|---|---|---|---|---|---|
| 200 | 8.72 | 0.4163 | 190.3 | 167.3 | 167.3 |
| 400 | 13.85 | 0.3929 | 380.7 | 334.6 | 334.6 |
| 600 | 18.15 | 0.3799 | 571.0 | 501.9 | 501.9 |
| 800 | 21.98 | 0.3709 | 761.4 | 669.2 | 669.2 |
| 1000 | 25.51 | 0.3640 | 951.7 | 836.5 | 836.5 |

Across the range the viscosity rises by a factor of 2.92. Its logarithmic slope is 0.667, equal to $1/2+2/n$ for $n=12$.

The first pass uses $G_4$ = 0.952. Its points lie on a power law of exponent 12, although the trial had exponent 4. By (16) they are too high by the factor $G_4/G_{12}$, an excess of 13.8 %. Since (11) gives $\eta\propto C^{-1/6}$ at this exponent, the viscosities predicted by $V^{(1)}$ are 2.1 % below the data.

The second pass uses $G^{(1)}=G_{12}$ = 0.836 and removes that discrepancy. The viscosities between 200 and 1000 K then return the model's repulsive wall from $V/k$ = 167.3 K at 0.4163 nm to $V/k$ = 836.5 K at 0.3640 nm.